# A Donor at the Fermi Level Need Not Be Half Occupied

Take $10^{12}$ donors per cm² in the HfO₂ layer of a gate stack, all with their transition level at the Fermi level. One might expect half of them, $5.0\times10^{11}$ cm⁻², to be positively charged. For the donor considered here the equilibrium number is $3.3\times10^{11}$ cm⁻². No interaction between donors is needed to explain the missing sixth of the total. It comes from the spin of one electron.

## The belief and its appeal

The belief is that a defect is half occupied when the Fermi level $E_F$ equals its transition level. Two good arguments seem to support it. The Fermi function equals 1/2 for a state at $E_F$. And a transition level is defined as the Fermi level at which two charge states have equal formation energy, so neither seems to be preferred.

Both premises are true. The first concerns a single spin orbital filled independently of all others, which a donor is not. The second concerns energy, whereas a population also depends on how many quantum states share that energy.

The donor here has two charge states. The positive state D⁺ has no unpaired electron and is nondegenerate. The neutral state D⁰ holds one more electron, whose spin may point up or down at the same energy. Other charge states and excited states are assumed to lie many $kT$ away, where $k$ is Boltzmann's constant and $T$ the temperature. Vibrations are at first taken to be the same in both charge states.

## What the transition level says

Let $E_+$ and $E_0$ be the ground-state energies of the material with one donor in the positive and neutral state. Electron energies and $E_F$ are measured from a common zero, such as the valence-band edge. Forming D⁺ sends one electron to the reservoir, where it has energy $E_F$. Apart from a reference energy common to both states, the formation energies are

$$
E_f(+)=E_++E_F,\qquad E_f(0)=E_0 .
$$

The transition level $\varepsilon$, often written $\varepsilon(+/0)$, is the value of $E_F$ that makes them equal:

$$
E_++\varepsilon=E_0
\quad\Longrightarrow\quad
\varepsilon=E_0-E_+ .
$$

No entropy has entered. This is the convention of a defect calculation that compares total energies, and the result below depends on it.

## From energies to populations

The donor exchanges energy and electrons with a large reservoir. If the donor is in one particular quantum state with energy $E$ and $n$ electrons, the reservoir has lost $E$ and $n$. Since $\partial S/\partial E=1/T$ and $\partial S/\partial N=-E_F/T$ for the reservoir, its entropy is

$$
S=S_{\text{ref}}-\frac{E}{T}+\frac{E_F\,n}{T}.
$$

The number of reservoir states is $e^{S/k}$, so the probability of that one donor state is proportional to

$$
e^{-(E-E_Fn)/kT}.
$$

Let D⁺ contain $n$ electrons and D⁰ contain $n+1$. There is one positive state and there are two neutral ones. The ratio of their probabilities, which is also the ratio of their numbers among many dilute donors, is

$$
\frac{N_0}{N_+}
=\frac{2\,e^{-[E_0-E_F(n+1)]/kT}}{e^{-[E_+-E_Fn]/kT}}
=2\,e^{[E_F-(E_0-E_+)]/kT}.
$$

The terms in $n$ cancel and leave one $E_F$, for the one extra electron. With $\varepsilon=E_0-E_+$,

$$
\frac{N_0}{N_+}=2\,e^{(E_F-\varepsilon)/kT}.
$$

At $E_F=\varepsilon$ the exponential is 1 and the ratio is 2. The donor is neutral with probability 2/3 and positive with probability 1/3. Each of the three quantum states is equally likely, which is what equal formation energy means.

For half occupation the ratio must be 1:

$$
1=2\,e^{(E_F-\varepsilon)/kT}
\;\Longrightarrow\;
\frac{E_F-\varepsilon}{kT}=-\ln2
\;\Longrightarrow\;
E_F=\varepsilon-kT\ln2 .
$$

The sign is physically reasonable. Two states favour the neutral donor, so the Fermi level must be lowered to make holding the electron less favourable. At 300 K, $kT=25.85$ meV and the offset is $25.85\times0.693=17.9$ meV. At 400 K it is 23.9 meV.

The neutral fraction follows from $p_0=N_0/(N_0+N_+)$. Dividing numerator and denominator by $N_0$ gives

$$
p_0=\frac{1}{1+N_+/N_0}
=\frac{1}{1+\frac12e^{(\varepsilon-E_F)/kT}} .
$$

With $E_F$ 60 meV above the level, $N_0/N_+=2e^{60/25.85}\approx20.4$, so $p_0=20.4/21.4=0.953$. With $E_F$ 60 meV below it, the ratio is $2e^{-60/25.85}\approx0.196$ and $p_0=0.164$. The two fractions do not add to 1, because the curve is centred on $\varepsilon-kT\ln2$ and not on $\varepsilon$.

The limits show where spin matters. Far below the level nearly every donor is positive, and the factor 2 doubles the small neutral fraction. Far above it, the factor halves the small positive fraction. As $T\to0$ the offset in energy vanishes, but at $E_F=\varepsilon$ the fraction stays at 2/3 for any nonzero temperature at which the assumptions hold.

The factor 2 also requires the two spin states to be degenerate on the scale of $kT$. If some interaction splits them by $\Delta$, and $\varepsilon$ is defined with the lower one, their combined weight changes from 2 to $1+e^{-\Delta/kT}$. This tends to 1 for $\Delta\gg kT$, and the offset disappears.

## The same factor seen in the rates

Suppose electrons pass elastically between the donor and reservoir states at energy $\varepsilon$, with the same rate constant $\Gamma$ for each spin. Those reservoir states are filled with probability

$$
f=\frac{1}{1+e^{(\varepsilon-E_F)/kT}} .
$$

An empty donor can accept an electron of either spin, so its total capture rate is $2\Gamma f$. A neutral donor has one electron to lose, and that electron needs an empty reservoir state of its own spin, so the loss rate is $\Gamma(1-f)$. In the steady state the two flows balance:

$$
2\Gamma f\,p_+=\Gamma(1-f)\,p_0
\quad\Longrightarrow\quad
\frac{p_0}{p_+}=\frac{2f}{1-f}.
$$

From the Fermi function, $f/(1-f)=e^{(E_F-\varepsilon)/kT}$, and the earlier ratio returns. At $E_F=\varepsilon$ the reservoir states are indeed half full. The donor is not, because it has two ways in and one way out. The entropy argument did not assume elastic transfer, so the equilibrium result does not depend on this particular mechanism. It does assume weak coupling, meaning a lifetime broadening of the level much smaller than $kT$. With the tunnelling inputs used below, the broadening 1 nm from the gate is about 0.01 meV and the condition is met. For a donor within a few tenths of a nanometre of the metal, the occupation falls slightly below 2/3.

## Where the Fermi function does apply

Consider one orbital that can hold zero, one or two electrons, with an extra energy $U$ when it holds two. Define $z=e^{(E_F-\varepsilon)/kT}$. The weights for zero, one and two electrons are

$$
1,\qquad 2z,\qquad z^2e^{-U/kT}.
$$

For $U=0$ their sum is $1+2z+z^2=(1+z)^2$. The mean electron number is then

$$
\bar n=\frac{2z+2z^2}{(1+z)^2}=\frac{2z}{1+z}=2f .
$$

Each of the two spin orbitals follows the Fermi function. At $z=1$ the orbital holds one electron on average, half its capacity. Yet it is empty with probability 1/4, singly filled with probability 1/2 and doubly filled with probability 1/4. Even here the probability of the empty, positive state is not 1/2.

At $z=1$ with general $U$, that probability is $1/(3+e^{-U/kT})$. It rises from 1/4 at $U=0$ to 1/3 when $U\gg kT$. Strong repulsion removes the doubly filled state and leaves the three equally likely states of the donor.

A less schematic case puts the electrons on two orbitals joined by a hopping energy of 1 eV, with a repulsion of 2 eV when two electrons share an orbital. Diagonalizing this Hamiltonian yields the levels and degeneracies without assuming them. The Fermi level at which zero and one electron are equally likely lies 17.92 meV below the first transition level, as derived. The second level is 0.764 eV higher. With $E_F$ at the first level, a second electron is present with probability $4.9\times10^{-14}$, so neglecting it is safe in this model.

## When the offset changes sign or vanishes

The general rule follows by replacing the counts 2 and 1 with degeneracies $g_0$ and $g_+$:

$$
\frac{N_0}{N_+}=\frac{g_0}{g_+}e^{(E_F-\varepsilon)/kT}
\;\Longrightarrow\;
E_F^{\text{half}}=\varepsilon-kT\ln\frac{g_0}{g_+}.
$$

This matters for a donor that can release two electrons. An oxygen vacancy with a closed-shell neutral state is an example. Its charge states 2+, + and 0 then have degeneracies 1, 2 and 1. At the (2+/+) level, the state with more electrons is the doublet, and the half point is $kT\ln2$ below the level. At the (+/0) level the doublet is the state with fewer electrons. There $g_0/g_+=1/2$, and the half point is $kT\ln2$ above the level. The two-orbital model gives this second offset as +17.92 meV.

If lattice relaxation makes the singly charged state unstable, the vacancy passes directly between 2+ and 0. Two electrons are exchanged, the level is $\varepsilon_2=(E_0-E_{2+})/2$, and

$$
\frac{N_0}{N_{2+}}=e^{2(E_F-\varepsilon_2)/kT}.
$$

Both states are singlets, so they are equally populated at the level. If the singly charged state lies many $kT$ above them there, each has probability 1/2 and the original belief is correct. If it lies only 50 meV above them at 300 K, it still holds 13% of the population and the neutral fraction is 0.44. The charge state and its spin must therefore be identified before any offset is applied.

The definition of the level matters as well. The electronic free energy of the neutral doublet is $E_0-kT\ln2$. A level defined by equal free energies is therefore already $\varepsilon-kT\ln2$, and the donor is half occupied there. The same holds for a level read from a measured half-occupation point. Subtracting $kT\ln2$ again would count the spin twice.

## What it does in a gate stack

The stack is metal, 3.0 nm of HfO₂, 0.8 nm of SiO₂ and silicon. The relative permittivities are $\kappa=20$ for HfO₂ and 3.9 for SiO₂. The donors form a sheet $x=1.0$ nm from the metal and are in equilibrium with it, so $E_F$ is the Fermi level of the gate. The local donor level, with all electrostatic shifts included, is held at $E_F$ in the comparison.

At flat band there is no field in the silicon. With no other charge in the oxide, there is none between the silicon and the donor sheet either. By Gauss's law, all the flux of the positive sheet, of density $N_+$, runs towards the gate. The field there has magnitude $qN_+/(\kappa\varepsilon_0)$, where $q$ is the elementary charge and $\varepsilon_0$ the vacuum permittivity. It points from the sheet to the gate, so the gate is at the lower potential. The flat-band voltage changes by

$$
\Delta V=-\frac{qN_+x}{\kappa\varepsilon_0}.
$$

If all $10^{12}$ donors per cm² were positive,

$$
\Delta V=-\frac{(1.602\times10^{-19})(10^{16})(10^{-9})}{20\,(8.854\times10^{-12})}\ \text{V}
=-9.05\ \text{mV}.
$$

One third of this is −3.02 mV, and one half is −4.52 mV. The half-occupied guess thus overstates the size of the shift by 50% relative to the correct value for this model. A numerical solution of Poisson's equation through both oxides, with zero field required at the silicon, also gives −3.02 mV. The SiO₂ thickness does not enter, because at flat band this sheet produces no field there. These values treat the gate as an ideal conductor. A gate that screens over a length $\ell$, with unit background permittivity, replaces $x/\kappa$ by $x/\kappa+\ell$. Since $x/\kappa$ is only 0.05 nm, an assumed $\ell=0.02$ nm turns −3.02 mV into −4.2 mV. The 50% ratio is unchanged.

The difference of 1.5 mV is small. For an ideal gate and donors inside the HfO₂, it grows in proportion to donor density and to distance from the gate, provided every donor level stays aligned and the equilibrium with the gate is kept. At high density the first condition fails, because charged neighbours spread the local levels. For randomly placed point donors at $10^{13}$ cm⁻² with the mean level at $E_F$, the spread is about 30 meV and the positive fraction is near 0.375, so the difference grows more slowly than the density.

## Other shifts of similar size

**Image attraction.** A positive donor is attracted to its image in the metal. At distance $s$ from the gate, the image is $2s$ away, and the energy gained in coming from deep in the oxide to $x$ is

$$
\int_x^\infty\frac{q^2}{4\pi\kappa\varepsilon_0(2s)^2}\,ds
=\frac{q^2}{16\pi\kappa\varepsilon_0x}.
$$

This lowers $E_+$ and so raises $\varepsilon=E_0-E_+$. For the example the rise is 18.0 meV, treating the HfO₂ as thick and leaving out the SiO₂ interface. If a level calculated for bulk HfO₂ were placed at $E_F$, the local level would lie 18.0 meV above it, and the donor would be almost half occupied. The agreement with $kT\ln2$ is a coincidence of this distance, permittivity and temperature, and it assumes an ideal metal. For a Thomas–Fermi gate with an assumed screening length of 0.02 nm the rise is about 13 meV and the neutral fraction 0.55. For 0.05 nm the rise is about 8 meV. The remaining values in this paragraph are for the ideal gate. At 1 nm the SiO₂ and silicon change the rise by less than 1 meV. At 2 nm the formula would give half the shift, but there the donor is only 1 nm from the SiO₂, which repels it. In this stack the rise at 2 nm is about 4 to 6 meV, depending on how the silicon screens, and closer to the SiO₂ it changes sign.

**Other donors.** The charged sheet raises its own mean potential relative to the gate, which lowers the electron level. If the level is aligned before this potential is added and the charge is smeared into a uniform sheet, the self-consistent potential is 2.80 mV and the positive fraction falls from 0.333 to 0.310. The smeared sheet overstates the effect. The donors are about 10 nm apart, and much of the mean potential comes from close pairs whose repulsion exceeds $kT$, so that both are seldom charged together. For randomly placed point donors, each screened by its image in the gate, the positive fraction is about 0.318.

**Vibrations.** An oscillator of angular frequency $\omega$ has partition function

$$
Z=\sum_{m=0}^{\infty}e^{-\hbar\omega(m+1/2)/kT}
=\frac{1}{2\sinh(\hbar\omega/2kT)},
$$

and free energy $-kT\ln Z$. If three modes have quanta of 40 meV in D⁺ and 36 meV in D⁰, and $\varepsilon$ was computed for fixed nuclei, the half point moves by

$$
3kT\ln\frac{\sinh(36\ \text{meV}/2kT)}{\sinh(40\ \text{meV}/2kT)}=-9.6\ \text{meV}.
$$

Softer modes favour the neutral state, as spin does. Together the two effects put the half point 27.5 meV below the static level. The 10% softening is an assumed size, not a computed property of a donor.

**Oxide field.** In a field of 1.0 MV/cm, or 0.1 V/nm, the level changes by 17.9 meV over 0.18 nm. Under such a bias, the level stays within the spin offset of $E_F$ only up to 0.18 nm on either side of the depth where the two coincide, a slice 0.36 nm thick.

**Time.** The occupation refers to equilibrium. For a barrier $\phi=2.0$ eV and a tunnel mass $m$ of 0.15 electron masses, the wave decays as $e^{-\lambda x}$ with $\lambda=\sqrt{2m\phi}/\hbar=2.81$ nm⁻¹. Its density falls by $e^{2\lambda x}\approx274$ over 1 nm. An attempt time of $10^{-13}$ s and a lattice relaxation barrier of 0.50 eV give an exchange time of roughly

$$
10^{-13}\ \text{s}\times274\times e^{0.50\ \text{eV}/kT}\approx7\ \text{ms}.
$$

With these rough inputs, the donors follow a change of bias that is much slower than this and keep the equilibrium fraction. Just after a much faster change they still have their earlier occupation. The estimate is exponentially sensitive to the barriers and the distance.

## Disorder and the real stack

An amorphous oxide offers donors different surroundings, so their levels are spread. To see the effect, write $\delta=kT\ln2$ and absorb the factor 1/2 into the exponent:

$$
p_0=\frac{1}{1+e^{-(E_F-\varepsilon+\delta)/kT}}
=\frac12+\frac12\tanh\frac{E_F-\varepsilon+\delta}{2kT}.
$$

The hyperbolic tangent is odd. For levels spread symmetrically about a mean $\bar\varepsilon$, its average vanishes at $E_F=\bar\varepsilon-\delta$. The half point of the whole population therefore keeps the offset. For a Gaussian spread with a standard deviation of 100 meV, numerical averaging gives −17.92 meV, as it should.

The occupation at the mean level does change. With $E_F=\bar\varepsilon$ the neutral fraction is 0.565, not 0.667. Many levels are now several $kT$ from $E_F$ and are nearly full or nearly empty whatever the spin factor. In the limit of a broad spread, each donor acts as a step at its own half point. The excess over 1/2 is then the share of levels within $\delta$ above the mean, about $\delta/(\sqrt{2\pi}\times100\ \text{meV})=0.07$. The full average gives 0.065.

The layer thicknesses and permittivities used here are rough values typical of an HfO₂ gate stack. The donor is a model defect, not a named impurity, and its density and position are round choices. A real stack breaks the assumption of a single sharp level. With the 100 meV spread, the positive fraction becomes 0.435 and the flat-band shift $0.435\times(-9.05)=-3.9$ mV, closer to the half-occupied guess than to the sharp-level result. A real oxide also has donors at many depths and other charged defects, which this estimate omits.

The calculated level itself may be less certain than any of these corrections. Take an error of 100 meV as an example and place the calculated level at $E_F$. If the true level is 100 meV higher, 96% of the donors are positive. If it is 100 meV lower, 1% are. The spin factor is a definite part of the statistics and belongs in the occupation formula, but including it does not make an uncertain level accurate to $kT$. The main values used here are collected in the numerical output.

## Numbers as computed

```
Temperature: 300 K
kT: 25.85 meV
kT ln 2: 17.92 meV
Neutral fraction at EF = level: 0.6667
Positive fraction at EF = level: 0.3333
Neutral fraction at EF-level = -60.00 meV: 0.1641
Neutral fraction at EF-level = -17.92 meV: 0.5000
Neutral fraction at EF-level = 60.00 meV: 0.9532
Cluster half point, first electron: -17.92 meV
Cluster half point, second electron: 17.92 meV
Pair-transition offset below 1e-6 meV: True
Independent electrons, empty probability: 0.2500
Independent electrons, mean number: 1.0000
Donor sheet density: 1.0e+12 cm^-2
Donor distance from gate: 1.0 nm
HfO2 thickness: 3.0 nm
SiO2 thickness: 0.8 nm
Relative permittivity, HfO2: 20.0
Relative permittivity, SiO2: 3.9
Positive sheet density: 3.333e+11 cm^-2
Half-occupied guess: 5.000e+11 cm^-2
Flat-band shift, all donors positive: -9.05 mV
Flat-band shift with spin factor: -3.02 mV
Flat-band shift from Poisson grid: -3.02 mV
Flat-band shift, half-occupied guess: -4.52 mV
kT ln 2 at 400 K: 23.89 meV
Level spread, standard deviation: 100 meV
Neutral fraction at mean level: 0.5647
Half point with spread: -17.92 meV
Number of softened modes: 3
Mode quantum, positive state: 40 meV
Mode quantum, neutral state: 36 meV
Vibrational shift of half point: -9.59 meV
Image shift of level: 18.00 meV
Mean donor potential with feedback: 2.80 mV
Positive fraction with feedback: 0.3097
Oxide field in use: 1.0 MV/cm
Depth for level change kT ln 2: 0.179 nm
Cluster second-electron gap: 0.764 eV
Second-electron probability at level: 4.9e-14
Tunnel barrier: 2.0 eV
Tunnel mass: 0.15 electron masses
Wave decay constant: 2.81 nm^-1
Tunnel slowing factor: 274
Attempt time: 1.0e-13 s
Relaxation barrier: 0.50 eV
Exchange time, rough: 6.9e-03 s
Assumed calculated-level error: 100 meV
Positive fraction, true level higher by error: 0.9599
Positive fraction, true level lower by error: 0.0103
```
